PALLADIUM ON GRAPHENE: HOW CONTACT HEATING RESPONDS TO A CHANGE

Question

A graphene channel feeds current into a palladium contact lying on top of it. One parameter is changed at a time: the contact resistivity, the sheet resistance, the contact length, or the way the contact is driven. Does the heat generated in the contact rise or fall, by how much, and where does the change take place?

Premises and conventions

The graphene enters the contact at the front edge, x = 0, and ends at x = L_c. The contact has width W, and nothing varies across the width.

- R_sh is the sheet resistance of the graphene under the palladium, in Ω.
- ρ_c is the contact resistivity of the interface, in Ω cm². Both R_sh and ρ_c are uniform and independent of current and temperature.
- The palladium is an equipotential at zero voltage. V(x) is the graphene voltage relative to it.
- I(x) is the current still flowing in the graphene in the +x direction. I(0) = I₀ and I(L_c) = 0.
- The state is steady, and Joule heating is the only heat source counted. The results give heat generation, not temperature.

Current and resistance

Ohm's law in the sheet and current conservation at the interface give

dV/dx = −I R_sh/W
dI/dx = −V W/ρ_c

Combining them gives d²I/dx² = I/L_T², with the transfer length L_T = √(ρ_c/R_sh). Write λ = L_c/L_T. The boundary conditions then select

I(x) = I₀ sinh((L_c − x)/L_T) / sinh λ
V(x) = I₀ (√(ρ_c R_sh)/W) cosh((L_c − x)/L_T) / sinh λ

The contact resistance is V(0)/I₀:

R_c = (√(ρ_c R_sh)/W) coth λ

The current density through the interface is V/ρ_c. Its value at the front edge, divided by its mean I₀/(W L_c), is λ coth λ. This ratio measures the current crowding.

Where the heat is generated

Per unit area, the sheet generates (I/W)² R_sh and the interface generates V²/ρ_c. Inserting the solutions gives

sheet: (I₀/W)² R_sh sinh²((L_c − x)/L_T) / sinh² λ
interface: (I₀/W)² R_sh cosh²((L_c − x)/L_T) / sinh² λ

Their sum is

q(x) = (I₀/W)² R_sh cosh(2(L_c − x)/L_T) / sinh² λ

For λ → ∞ at fixed x, the two parts become equal and

q(x) → 2 (I₀/W)² R_sh exp(−2x/L_T)

The factor 2 in the exponent arises because heating is quadratic in quantities that decay as exp(−x/L_T).

For any length, integration over the contact gives the total heat P = I₀² R_c and the two shares

interface share: f_i = 1/2 + λ/sinh 2λ
sheet share: f_s = 1/2 − λ/sinh 2λ

A long contact splits its heat equally. For λ → 0 the interface share tends to 1.

The heat shares are also the sensitivities

Take the logarithm of R_c and differentiate with respect to ln ρ_c. The square root contributes 1/2. The factor coth λ contributes the product of d ln(coth λ)/dλ = −2/sinh 2λ and dλ/d ln ρ_c = −λ/2, which is λ/sinh 2λ. The same steps for R_sh use dλ/d ln R_sh = +λ/2, and those for L_c use dλ/d ln L_c = λ. Hence

d ln R_c / d ln ρ_c = f_i
d ln R_c / d ln R_sh = f_s
d ln R_c / d ln L_c = −(f_i − f_s)

The part that generates more of the heat is therefore the part whose resistivity has more influence on R_c. In a long contact both exponents are 1/2, and the length has no influence.

Starting point

The model contact has an assumed sheet resistance of 400 Ω and an assumed contact resistivity of 10⁻⁶ Ω cm². It is 2000 nm long and 4000 nm wide, and carries 0.002 A. The numbers below belong to this model.

The transfer length is 500 nm, so λ = 4.00. The contact resistance is 50.0 Ω and the heat is 2.00 × 10⁻⁴ W. At the front edge the interface current density is 4.00 times its mean. The interface share of the heat is 50.3 %, so the long-contact rules are a suitable starting point for predictions.

Change 1: ρ_c falls to one quarter, current fixed

Reasoning. All the current is still in the sheet at x = 0, so the sheet heating there keeps its value (I₀/W)² R_sh. In a long contact the interface heating at the edge equals it, so the edge heating does not change. L_T halves, however, and the same edge value now decays over half the distance. The total heat should halve.

Calculation. R_c becomes 25.0 Ω and the heat 1.00 × 10⁻⁴ W, which is 0.500 times the starting value. The edge heating changes by a factor of 0.999.

The first 250 nm now hold 86.5 % of the heat, up from 63.2 %. The heat is more concentrated, yet the amount generated in this strip falls from 1.27 × 10⁻⁴ W to 8.65 × 10⁻⁵ W. A larger share of a smaller total can be a smaller amount.

Change 2: R_sh falls to one quarter, current fixed

Reasoning. The long-contact resistance depends on the product ρ_c R_sh, so the total heat should again halve. The distribution responds differently. The edge heating is proportional to R_sh and should fall to one quarter, while L_T doubles. One quarter of the height over twice the length gives half the heat.

Calculation. R_c becomes 25.9 Ω. The heat changes by a factor of 0.518 and the edge heating by a factor of 0.259. Both lie slightly above the predictions of 1/2 and 1/4, because the longer transfer length has reduced λ to 2.00 and coth λ has risen to 1.04.

Changes 1 and 2 thus give nearly the same total heat, but the edge heating after change 1 is 3.85 times that after change 2.

Change 3: the contact length changes, current fixed

Reasoning for a doubled length. The added part lies where the current has almost all left the graphene. The length exponent −(f_i − f_s) is close to zero, so R_c should barely fall.

Calculation. Doubling L_c lowers R_c by 0.067 %.

Reasoning for a length of 250 nm. This is half a transfer length, so the current must cross the interface almost uniformly. Uniform crossing gives an interface resistance ρ_c/(W L_c). The sheet current then falls linearly to zero, and the mean of (1 − x/L_c)² is 1/3, so the sheet adds R_sh L_c/(3W). The estimate is 100 Ω + 8.33 Ω = 108 Ω, about twice the starting value. The interface should generate 92.3 % of the heat.

The edge heating should rise too. Its sheet part is fixed by I₀. Its interface part V(0)²/ρ_c grows as R_c², hence about fourfold. Starting from equal parts, the sum goes from 1 + 1 to about 1 + 4, an estimated factor of 5/2.

Calculation. The full formula gives R_c = 108 Ω, a factor of 2.16, and an interface share of 92.5 %. The edge heating rises by a factor of 2.84; this exceeds 5/2 because R_c has slightly more than doubled. The crowding ratio λ coth λ has meanwhile dropped to 1.08. More uniform current does not mean less heating here: the current density is nearly even because the contact is shorter than the transfer length, and it is high because the same current crosses a smaller area.

Change 4: ρ_c falls to one quarter, voltage fixed

Now the voltage between the graphene at the front edge and the palladium is held at its starting value, V₀ = 0.100 V.

Reasoning. At fixed voltage P = V₀²/R_c. Since R_c halves, the heat should double: the sign is opposite to that of change 1. The interface heating at the edge is V₀²/ρ_c and rises fourfold. In a long contact the sheet part equals it, so the total edge heating also rises fourfold.

Calculation. Substituting I₀ = V₀/R_c in q(0) gives

q(0) = (V₀²/ρ_c)(1 + tanh² λ)

The heat rises by a factor of 2.00 and the edge heating by a factor of 4.00. A lower contact resistivity reduces the heat at fixed current and increases it at fixed contact voltage.

Change 5: a small improvement of the short contact

Take the 250 nm contact from change 3 and lower one resistivity by 10 %. Which choice reduces the heat more at fixed current?

Reasoning. The heat shares are the sensitivities. Lowering ρ_c should reduce the heat by f_i times 10 %, which is 9.25 %. Lowering R_sh should reduce it by f_s times 10 %, which is 0.745 %.

Calculation. The full formula gives reductions of 9.26 % for ρ_c and 0.747 % for R_sh. The interface is the better target. In a long contact the two choices would have equal effect, because the shares are equal.

Results side by side

Case | R_c (Ω) | heat (W) | edge heating (W/cm²) | share in first 250 nm (%)
Start | 50.0 | 2.00 × 10⁻⁴ | 2.00 × 10⁴ | 63.2
1: ρ_c/4, fixed current | 25.0 | 1.00 × 10⁻⁴ | 2.00 × 10⁴ | 86.5
2: R_sh/4, fixed current | 25.9 | 1.04 × 10⁻⁴ | 5190 | 39.4
3: short contact, fixed current | 108 | 4.33 × 10⁻⁴ | 5.68 × 10⁴ | 100
4: ρ_c/4, fixed voltage | 25.0 | 4.01 × 10⁻⁴ | 8.01 × 10⁴ | 86.5

How to predict a new case

1. Compute λ = L_c/L_T before and after the change. If both values are large, use R_c ∝ √(ρ_c R_sh).
2. Ask what is held fixed. The heat follows R_c at fixed current and 1/R_c at fixed contact voltage.
3. Treat the edge separately. In a long contact the edge heating follows R_sh at fixed current and 1/ρ_c at fixed contact voltage.
4. For a small change in a contact of any length, multiply the relative change of ρ_c by f_i, or that of R_sh by f_s, to obtain the relative change of R_c.